# Energy to remove terrace and kink atoms from fcc (111): a numerical check

```python
"""
Result under test: in an fcc crystal with nearest-neighbour pair bonds of
energy -eps, removing a flat (111) terrace atom costs 9 eps = 1.5 E_c and
removing a kink atom costs 6 eps = E_c, where E_c is the cohesive energy.
Costs are differences of explicitly summed total energies; the free atom has
energy zero. E_c is found separately from a periodic crystal.
Integer site coordinates are in units of half the cubic lattice constant, so
squared distance 2 marks nearest neighbours.
The program also sizes long-range, many-body, relaxation and thermal effects.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize

# Rough values typical of copper
cohesive_input = 3.5       # eV per atom
lattice_constant = 3.6     # angstrom
temperature = 300.0        # K
repulsion_decay = 11.0     # dimensionless, second-moment model
hopping_decay = 2.3        # dimensionless, second-moment model
cascade_limit = 500.0      # eV, upper energy of cascade atoms

bond_energy = cohesive_input / 6.0
spacing = lattice_constant / np.sqrt(2.0)
decay_ratio = hopping_decay / repulsion_decay
hopping = cohesive_input / (np.sqrt(12.0) * (1.0 - decay_ratio))
repulsion = decay_ratio * hopping / np.sqrt(12.0)


def fcc_sites(values):
    sites = np.array(list(itertools.product(values, repeat=3)))
    return sites[sites.sum(axis=1) % 2 == 0]


def squared_distances(sites, period=None):
    delta = sites[:, None, :] - sites[None, :, :]
    if period is not None:
        delta = (delta + period // 2) % period - period // 2
    return (delta ** 2).sum(axis=2)


def pair_bond_total(dist2):
    return -bond_energy * np.count_nonzero(dist2 == 2) / 2.0


def lennard_jones_total(dist2):
    # minimum of depth 1 at the nearest-neighbour distance, seven shells
    inverse6 = (2.0 / np.maximum(dist2, 1)) ** 3
    inside = (dist2 > 0) & (dist2 <= 14)
    return np.where(inside, inverse6 ** 2 - 2.0 * inverse6, 0.0).sum() / 2.0


def second_moment_total(dist2):
    coordination = (dist2 == 2).sum(axis=1)
    return (-hopping * np.sqrt(coordination) + repulsion * coordination).sum()


def removal_cost(sites, total_energy):
    """Energy after minus energy before removing the atom at the origin."""
    others = sites[np.any(sites != 0, axis=1)]
    assert len(others) == len(sites) - 1
    return (total_energy(squared_distances(others))
            - total_energy(squared_distances(sites)))


# Cohesive energies from a periodic crystal
periodic_sites = fcc_sites(range(8))
periodic_dist2 = squared_distances(periodic_sites, period=8)
models = {"pair": pair_bond_total, "long": lennard_jones_total,
          "many": second_moment_total}
cohesive = {name: -f(periodic_dist2) / len(periodic_sites)
            for name, f in models.items()}
assert abs(cohesive["pair"] - cohesive_input) < 1e-10
assert abs(cohesive["many"] - cohesive_input) < 1e-10

# Large ball of sites; its outer boundary cancels in every removal cost
ball = fcc_sites(range(-8, 9))
ball = ball[(ball ** 2).sum(axis=1) <= 64]
neighbours = ball[(ball ** 2).sum(axis=1) == 2]
assert len(neighbours) == 12

# Flat faces: explicit removal against 1 + (in-plane neighbours)/12
face_ratio = {}
for normal in [(1, 1, 1), (1, 0, 0), (1, 1, 0)]:
    half_crystal = ball[ball @ np.array(normal) <= 0]
    face_ratio[normal] = (removal_cost(half_crystal, pair_bond_total)
                          / cohesive["pair"])
    in_plane = np.count_nonzero(neighbours @ np.array(normal) == 0)
    assert abs(face_ratio[normal] - (1.0 + in_plane / 12.0)) < 1e-10

terrace = ball[ball.sum(axis=1) <= 0]
terrace_cost = {n: removal_cost(terrace, f) for n, f in models.items()}
assert abs(terrace_cost["pair"] / cohesive["pair"] - 1.5) < 1e-10

# Kinks on both kinds of close-packed step, for all three energy models
layer = ball.sum(axis=1)
position = ball[:, 0] - ball[:, 1]
kink_cost = {}
for side in (1, -1):
    row = side * (ball @ np.array([1, 1, -2]))
    occupied = (layer < 0) | ((layer == 0) & (
        (row < 0) | ((row == 0) & (position <= 0))))
    kink = ball[occupied]
    for name, function in models.items():
        kink_cost[name] = removal_cost(kink, function)
        assert abs(kink_cost[name] / cohesive[name] - 1.0) < 1e-9
kink_neighbours = np.count_nonzero((kink ** 2).sum(axis=1) == 2)
terrace_neighbours = np.count_nonzero((terrace ** 2).sum(axis=1) == 2)
assert (terrace_neighbours, kink_neighbours) == (9, 6)

# Slab, periodic in the surface plane, with (111) faces at top and bottom
width, depth = 6, 6
primitive = spacing * np.array([
    [1.0, 0.0, 0.0],
    [0.5, np.sqrt(3.0) / 2.0, 0.0],
    [0.5, 0.5 / np.sqrt(3.0), np.sqrt(2.0 / 3.0)]])
indices = np.array(list(itertools.product(
    range(width), range(width), range(depth))))
difference = (indices[:, None, :] - indices[None, :, :]).astype(float)
difference[:, :, :2] -= width * np.round(difference[:, :, :2] / width)
vectors = difference @ primitive
lengths = np.linalg.norm(vectors, axis=2)
first, second = np.where(np.triu(np.abs(lengths - spacing) < 1e-6, k=1))
bond_vectors = vectors[first, second]
atom_count = len(indices)
top_atoms = np.where(indices[:, 2] == depth - 1)[0]
rng = np.random.default_rng(4)

# Strip the complete top layer in random order and count broken bonds
present = np.ones(atom_count, dtype=bool)
broken_counts = []
for atom in rng.permutation(top_atoms):
    touching = ((first == atom) | (second == atom))
    broken_counts.append(np.count_nonzero(
        touching & present[first] & present[second]))
    present[atom] = False
assert broken_counts[0] == 9 and broken_counts[-1] == 3
assert abs(np.mean(broken_counts) - 6.0) < 1e-12


def slab_energy(flat_shift, bonds, kind):
    """Energy and gradient for displaced atoms with a fixed bond list."""
    i, j, r0 = bonds
    shift = flat_shift.reshape(-1, 3)
    r = r0 + shift[i] - shift[j]
    length = np.linalg.norm(r, axis=1)
    strain = length / spacing - 1.0
    if kind == "pair":
        decay = 5.0
        e = np.exp(-decay * strain)
        energy = bond_energy * (e ** 2 - 2.0 * e).sum()
        slope = bond_energy * 2.0 * decay * (e - e ** 2) / spacing
    else:
        hop2 = hopping ** 2 * np.exp(-2.0 * hopping_decay * strain)
        rep = repulsion * np.exp(-repulsion_decay * strain)
        root = np.sqrt(np.bincount(i, hop2, atom_count)
                       + np.bincount(j, hop2, atom_count))
        energy = -root.sum() + 2.0 * rep.sum()
        slope = ((1.0 / root[i] + 1.0 / root[j]) * hop2 * hopping_decay
                 - 2.0 * repulsion_decay * rep) / spacing
    force = (slope / length)[:, None] * r
    gradient = np.stack([np.bincount(i, force[:, c], atom_count)
                         - np.bincount(j, force[:, c], atom_count)
                         for c in range(3)], axis=1)
    return energy, gradient.ravel()


def relax(bonds, kind):
    start = rng.normal(scale=0.02, size=3 * atom_count)
    found = minimize(slab_energy, start, args=(bonds, kind), jac=True,
                     method="L-BFGS-B",
                     options={"maxiter": 3000, "ftol": 1e-14, "gtol": 1e-5})
    energy, gradient = slab_energy(found.x, bonds, kind)
    assert np.abs(gradient).max() < 2e-3   # eV/angstrom
    i, j, r0 = bonds
    shift = found.x.reshape(-1, 3)
    new_length = np.linalg.norm(r0 + shift[i] - shift[j], axis=1)
    return energy, np.abs(new_length / spacing - 1.0).max()


full_bonds = (first, second, bond_vectors)
keep = (first != top_atoms[0]) & (second != top_atoms[0])
vacancy_bonds = (first[keep], second[keep], bond_vectors[keep])

# Analytic gradients against central differences on a distorted slab
probe = rng.normal(scale=0.03, size=3 * atom_count)
direction = rng.normal(size=3 * atom_count)
direction /= np.linalg.norm(direction)
for kind in ("pair", "many"):
    step = 1e-4
    plus = slab_energy(probe + step * direction, full_bonds, kind)[0]
    minus = slab_energy(probe - step * direction, full_bonds, kind)[0]
    slope_along = slab_energy(probe, full_bonds, kind)[1] @ direction
    assert abs((plus - minus) / (2 * step) - slope_along) < 1e-4

# Pair bonds: relaxation from a random distortion leaves the cost unchanged
pair_relaxed_cost = (relax(vacancy_bonds, "pair")[0]
                     - relax(full_bonds, "pair")[0])
assert abs(pair_relaxed_cost - terrace_cost["pair"]) < 1e-4

# Many-body model: slab agrees with the ball, then both slabs relax
zero_shift = np.zeros(3 * atom_count)
many_unrelaxed = (slab_energy(zero_shift, vacancy_bonds, "many")[0]
                  - slab_energy(zero_shift, full_bonds, "many")[0])
assert abs(many_unrelaxed - terrace_cost["many"]) < 1e-8
energy_full, strain_full = relax(full_bonds, "many")
energy_vacancy, strain_vacancy = relax(vacancy_bonds, "many")
many_relaxed = energy_vacancy - energy_full
largest_strain = max(strain_full, strain_vacancy)
assert largest_strain < 0.15   # the fixed bond list remains meaningful


def escape_yield(barrier, upper=np.inf):
    """Isotropic flux 1/E^2 crossing a planar barrier, arbitrary scale."""
    def escaping(energy):
        limit = np.arccos(min(1.0, np.sqrt(barrier / energy)))
        angular = quad(lambda t: 2 * np.pi * np.cos(t) * np.sin(t),
                       0.0, limit)[0]
        return angular / energy ** 2
    return quad(escaping, barrier, upper, epsabs=1e-10, limit=200)[0]


yield_kink = escape_yield(kink_cost["pair"])
yield_terrace = escape_yield(terrace_cost["pair"])
for barrier, value in ((kink_cost["pair"], yield_kink),
                       (terrace_cost["pair"], yield_terrace)):
    assert abs(value * 2.0 * barrier / np.pi - 1.0) < 1e-6
yield_ratio = yield_terrace / yield_kink
finite_ratio = (escape_yield(terrace_cost["pair"], cascade_limit)
                / escape_yield(kink_cost["pair"], cascade_limit))
many_yield_ratio = escape_yield(many_relaxed) / yield_kink

hartree = constants.physical_constants["Hartree energy in eV"][0]
thermal = 3.0 * constants.k * temperature / constants.e

print("INPUT, rough values typical of copper")
print(f"cohesive energy: {cohesive_input:.2f} eV")
print(f"lattice constant: {lattice_constant:.2f} angstrom")
print(f"temperature: {temperature:.0f} K")
print(f"repulsion decay parameter: {repulsion_decay:.1f}")
print(f"hopping decay parameter: {hopping_decay:.1f}")
print(f"upper cascade energy: {cascade_limit:.0f} eV")
print("PAIR-BOND MODEL")
print(f"nearest-neighbour distance: {spacing:.3f} angstrom")
print(f"energy of one bond: {bond_energy:.4f} eV")
print(f"neighbours, bulk atom: {len(neighbours)}")
print(f"neighbours, terrace atom: {terrace_neighbours}")
print(f"neighbours, kink atom: {kink_neighbours}")
print(f"terrace cost: {terrace_cost['pair']:.3f} eV")
print(f"terrace cost: {terrace_cost['pair'] / hartree:.4f} hartree")
print(f"kink cost: {kink_cost['pair']:.3f} eV")
print(f"kink cost: {kink_cost['pair'] / hartree:.4f} hartree")
print(f"adatom cost: {broken_counts[-1] * bond_energy:.3f} eV")
for normal, ratio in face_ratio.items():
    print(f"flat-face cost / E_c, {normal}: {ratio:.4f}")
print(f"terrace cost after relaxation: {pair_relaxed_cost:.3f} eV")
print("STRIPPING ONE COMPLETE LAYER")
print(f"atoms in layer: {len(broken_counts)}")
print(f"bonds broken, first atom: {broken_counts[0]}")
print(f"bonds broken, last atom: {broken_counts[-1]}")
print(f"bonds broken, mean: {np.mean(broken_counts):.3f}")
print("NEGLECTED EFFECTS")
print(f"Lennard-Jones terrace / E_c: "
      f"{terrace_cost['long'] / cohesive['long']:.4f}")
print(f"Lennard-Jones kink / E_c: "
      f"{kink_cost['long'] / cohesive['long']:.4f}")
print(f"many-body terrace cost, unrelaxed: {many_unrelaxed:.3f} eV")
print(f"many-body terrace / E_c, unrelaxed: "
      f"{many_unrelaxed / cohesive['many']:.4f}")
print(f"many-body terrace cost, relaxed: {many_relaxed:.3f} eV")
print(f"many-body terrace / E_c, relaxed: "
      f"{many_relaxed / cohesive['many']:.4f}")
print(f"relaxation change of cost: {many_relaxed - many_unrelaxed:.4f} eV")
print(f"largest relaxed bond strain: {100 * largest_strain:.2f} percent")
print(f"many-body kink / E_c, unrelaxed: "
      f"{kink_cost['many'] / cohesive['many']:.4f}")
print(f"thermal energy 3kT: {thermal:.4f} eV")
print(f"3kT / cohesive energy: {100 * thermal / cohesive_input:.2f} percent")
print("SPUTTER YIELD RATIO, barrier model")
print(f"terrace / kink barrier, no upper limit: {yield_ratio:.4f}")
print(f"terrace / kink barrier, finite cascade: {finite_ratio:.4f}")
print(f"many-body relaxed terrace / kink: {many_yield_ratio:.4f}")
print("PASS")
```

It prints:

```
INPUT, rough values typical of copper
cohesive energy: 3.50 eV
lattice constant: 3.60 angstrom
temperature: 300 K
repulsion decay parameter: 11.0
hopping decay parameter: 2.3
upper cascade energy: 500 eV
PAIR-BOND MODEL
nearest-neighbour distance: 2.546 angstrom
energy of one bond: 0.5833 eV
neighbours, bulk atom: 12
neighbours, terrace atom: 9
neighbours, kink atom: 6
terrace cost: 5.250 eV
terrace cost: 0.1929 hartree
kink cost: 3.500 eV
kink cost: 0.1286 hartree
adatom cost: 1.750 eV
flat-face cost / E_c, (1, 1, 1): 1.5000
flat-face cost / E_c, (1, 0, 0): 1.3333
flat-face cost / E_c, (1, 1, 0): 1.1667
terrace cost after relaxation: 5.250 eV
STRIPPING ONE COMPLETE LAYER
atoms in layer: 36
bonds broken, first atom: 9
bonds broken, last atom: 3
bonds broken, mean: 6.000
NEGLECTED EFFECTS
Lennard-Jones terrace / E_c: 1.4116
Lennard-Jones kink / E_c: 1.0000
many-body terrace cost, unrelaxed: 4.325 eV
many-body terrace / E_c, unrelaxed: 1.2356
many-body terrace cost, relaxed: 4.304 eV
many-body terrace / E_c, relaxed: 1.2296
relaxation change of cost: -0.0210 eV
largest relaxed bond strain: 1.83 percent
many-body kink / E_c, unrelaxed: 1.0000
thermal energy 3kT: 0.0776 eV
3kT / cohesive energy: 2.22 percent
SPUTTER YIELD RATIO, barrier model
terrace / kink barrier, no upper limit: 0.6667
terrace / kink barrier, finite cascade: 0.6620
many-body relaxed terrace / kink: 0.8132
PASS
```
